**Interface anisotropy from Fe–O bonding with iron spin-orbit coupling**

The program studies $K=\Omega(\mathbf x)-\Omega(\mathbf z)$, the grand-potential difference between in-plane and normal moments of an iron site bonded to an atop oxygen; $K>0$ favours the normal. The spin-orbit strength is $\xi$, the d-resonance half-width is $\Gamma$, and $P_{ab}$ is the pair integral of two d-orbital Green functions. It asserts that the second-order formula agrees with the full determinant within 10% at $\xi=0.05$ eV and within 1% at 0.005 eV. It also asserts that the determinant agrees within 2% with diagonalization of the site plus an explicit discretized bath at finite temperature. Further assertions cover the angular coefficients, the Lorentzian form of $P_{ab}$, the vanishing of $K$ without Fe–O coupling, and the change of sign when the minority level is lowered to −0.8 eV. The output gives $K=0.00128$ eV per interface iron atom, or 2.4 mJ/m², for the chosen round parameters. A separate free-atom calculation gives $\xi=0.054$ eV for the iron 3d shell in the Hartree field. The scans show that the size and sign of $K$ depend on the resonance width and position, so the output is an existence proof within the model and not a prediction for a specific Fe/MgO sample.

## Numerical verification

```python
"""
Result under test: bonding of an iron site to an atop oxygen can create a
perpendicular magnetic anisotropy with ordinary iron spin-orbit coupling.

K = Omega(moment along x) - Omega(moment along z); K > 0 is perpendicular.
Second order in the coupling xi:
  K = xi^2/8 sum_ab (|Lz_ab|^2-|Lx_ab|^2) (P_uu + P_dd - 2 P_ud),
  P_ab = -integral dw/(2 pi) G_a(iw) G_b(iw), u/d = majority/minority.
The d orbitals have half-width gamma from an isotropic metallic bath. Oxygen
p orbitals couple to z2 (v_sigma) and to xz, yz (v_pi), without spin-orbit
coupling on oxygen. Energies are in eV and the Fermi level is zero.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, trapezoid
from pyscf import gto
from pyscf.data import elements
from pyscf.scf import atom_hf

# ---------- angular momentum in real d orbitals ----------
names = ["xy", "yz", "z2", "xz", "x2-y2"]
m_values = np.arange(-2, 3)
raising = np.zeros((5, 5), complex)
for i, m in enumerate(m_values[:-1]):
    raising[i + 1, i] = np.sqrt(6 - m * (m + 1))
lowering = raising.conj().T
root = 1 / np.sqrt(2)
to_real = np.array([
    [1j * root, 0, 0, 0, -1j * root],
    [0, 1j * root, 0, 1j * root, 0],
    [0, 0, 1, 0, 0],
    [0, root, 0, -root, 0],
    [root, 0, 0, 0, root]]).T
L = [to_real.conj().T @ op @ to_real for op in
     ((raising + lowering) / 2, (raising - lowering) / 2j,
      np.diag(m_values).astype(complex))]
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
X_AXIS, Z_AXIS = (1, 0, 0), (0, 0, 1)
difference_L2 = abs(L[2])**2 - abs(L[0])**2

base = dict(xi=0.05, gamma=0.3, e_down=0.1, exchange=2.5,
            e_p=-4.0, v_sigma=1.5, v_pi=0.7)

# Frequency quadrature on the positive imaginary axis
nodes, node_weights = np.polynomial.legendre.leggauss(120)
unit_nodes = (nodes + 1) / 2
omega = unit_nodes / (1 - unit_nodes)
weight = node_weights / 2 / (1 - unit_nodes)**2


def site_matrix(par, axis):
    """Fe d and O p spin-orbitals, with the exchange field along axis."""
    orbital = np.zeros((8, 8), complex)
    orbital[range(5), range(5)] = par["e_down"] - par["exchange"] / 2
    orbital[range(5, 8), range(5, 8)] = par["e_p"]
    # p order: x, y, z
    for d, p, v in ((3, 5, par["v_pi"]), (1, 6, par["v_pi"]),
                    (2, 7, par["v_sigma"])):
        orbital[d, p] = orbital[p, d] = v
    h = np.kron(orbital, np.eye(2))
    on_d = np.diag([1.0] * 5 + [0.0] * 3)
    for k in range(3):
        h -= par["exchange"] / 2 * axis[k] * np.kron(on_d, pauli[k])
        padded = np.zeros((8, 8), complex)
        padded[:5, :5] = L[k]
        h += par["xi"] / 2 * np.kron(padded, pauli[k])
    return h


def full_K(par, freq=omega, wt=weight, half_band=None):
    """Anisotropy to all orders in xi, from the determinant."""
    width = np.full(len(freq), par["gamma"])
    if half_band is not None:
        width = 2 * par["gamma"] / np.pi * np.arctan(half_band / freq)
    d_mask = np.diag([1.0] * 10 + [0.0] * 6)
    logs = []
    for axis in (X_AXIS, Z_AXIS):
        matrix = (1j * freq[:, None, None] * np.eye(16)
                  - site_matrix(par, axis)
                  + 1j * width[:, None, None] * d_mask)
        # A common scale cancels in the difference and limits rounding noise
        matrix = matrix / (1 + freq[:, None, None])
        logs.append(np.linalg.slogdet(matrix)[1])
    return -np.sum(wt * (logs[0] - logs[1])) / np.pi


def green(par, spin):
    """Diagonal d Green functions without spin-orbit coupling."""
    level = par["e_down"] - (par["exchange"] if spin == "up" else 0)
    v = np.array([0, par["v_pi"], par["v_sigma"], par["v_pi"], 0])
    iw = 1j * omega[None, :]
    return 1 / (iw - level + 1j * par["gamma"]
                - v[:, None]**2 / (iw - par["e_p"]))


def pair_function(g1, g2):
    return -np.real(np.einsum("aw,bw,w->ab", g1, g2, weight)) / np.pi


def second_order(par):
    up, down = green(par, "up"), green(par, "down")
    p_dd = pair_function(down, down)
    pre = par["xi"]**2 / 8 * difference_L2
    parts = (np.sum(pre * p_dd), np.sum(pre * pair_function(up, up)),
             -2 * np.sum(pre * pair_function(up, down)))
    return parts, p_dd


def occupations(par, spin):
    return 0.5 + np.real(green(par, spin)) @ weight / np.pi


# ---------- spin-orbit coupling of the free iron atom, 3d6 4s2 ----------
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
atom = gto.M(atom="Fe 0 0 0", basis="def2-tzvp", spin=4, verbose=0)
scf_result = list(atom_hf.get_atm_nrhf(
    atom, atomic_configuration=elements.CONFIGURATION).values())[0]
coeff, occ = scf_result[2], scf_result[3]
r = np.exp(np.linspace(np.log(1e-5), np.log(40.0), 5000))
direction = np.array([0.36, 0.48, 0.8])
ao = atom.eval_gto("GTOval_sph", r[:, None] * direction)
orbital_density = (ao @ coeff)**2 * occ
shell = 4 * np.pi * r**2 * orbital_density.sum(axis=1)
open_d = (occ > 0.5) & (occ < 1.9)
d_shell = 4 * np.pi * r**2 * orbital_density[:, open_d].sum(axis=1)
enclosed = cumulative_trapezoid(shell, r, initial=0)
d_number = trapezoid(d_shell, r)
xi_atom = (const.fine_structure**2 / 2 * hartree_eV
           * trapezoid(d_shell * (26 - enclosed) / r**3, r) / d_number)
density_matrix = (coeff * occ) @ coeff.T
inverse_r = np.sum(density_matrix * atom.intor("int1e_rinv"))
assert abs(enclosed[-1] - 26) < 0.01
assert abs(d_number - 6) < 0.01
assert abs(trapezoid(shell / r, r) / inverse_r - 1) < 1e-3
assert 0.04 < xi_atom < 0.09

# ---------- angular coefficients and Lorentzian pair formula ----------
expected = {(3, 1): 1, (0, 4): 4, (1, 2): -3, (1, 4): -1, (3, 0): -1}
coefficient_table = np.zeros((5, 5))
for (a, b), value in expected.items():
    coefficient_table[a, b] = coefficient_table[b, a] = value
assert np.allclose(difference_L2, coefficient_table, atol=1e-12)
level_a, level_b, gam = 0.6, 0.1, base["gamma"]
ga = 1 / (1j * omega - level_a + 1j * gam)
gb = 1 / (1j * omega - level_b + 1j * gam)
pair_numeric = pair_function(ga[None, :], gb[None, :])[0, 0]
n_a = 0.5 - np.arctan(level_a / gam) / np.pi
n_b = 0.5 - np.arctan(level_b / gam) / np.pi
pair_closed = (n_b - n_a) / (level_a - level_b)
assert abs(pair_numeric / pair_closed - 1) < 1e-6

# ---------- determinant against diagonalization with explicit bath ----------
kT, half_band, bath_count = 0.05, 4.0, 80
spacing = 2 * half_band / bath_count
bath_levels = -half_band + spacing * (np.arange(bath_count) + 0.5)
bath_coupling = np.sqrt(base["gamma"] * spacing / np.pi)
potentials = []
for axis in (X_AXIS, Z_AXIS):
    size = 16 + 10 * bath_count
    big = np.zeros((size, size), complex)
    big[:16, :16] = site_matrix(base, axis)
    for d in range(10):
        index = 16 + d * bath_count + np.arange(bath_count)
        big[index, index] = bath_levels
        big[d, index] = big[index, d] = bath_coupling
    energies = np.linalg.eigvalsh(big)
    potentials.append(-kT * np.sum(np.logaddexp(0, -energies / kT)))
K_diagonalized = potentials[0] - potentials[1]
matsubara = (2 * np.arange(2000) + 1) * np.pi * kT
K_matsubara = full_K(base, matsubara, np.full(2000, 2 * np.pi * kT), half_band)
# The remaining difference comes from the finite bath-level spacing
assert abs(K_diagonalized / K_matsubara - 1) < 0.02

# ---------- main result and causal tests ----------
parts, p_minority = second_order(base)
K_second, K_full = sum(parts), full_K(base)
weak = dict(base, xi=0.005)
K_weak_full, K_weak_second = full_K(weak), sum(second_order(weak)[0])
assert abs(K_weak_full / K_weak_second - 1) < 0.01
assert abs(K_full / K_second - 1) < 0.10
K_none = full_K(dict(base, v_sigma=0.0, v_pi=0.0))
K_sigma = full_K(dict(base, v_pi=0.0))
K_pi = full_K(dict(base, v_sigma=0.0))
K_double = full_K(dict(base, xi=0.10))
K_low = full_K(dict(base, e_down=-0.8))
assert abs(K_none) < 1e-9
assert K_full > 0 and K_sigma > K_pi
assert abs(K_double / K_full - 4) < 0.5
assert K_low < 0

# ---------- shape energy and thickness ----------
side, moment = 2.9, 2.2
volume_m3 = side**3 / 2 * 1e-30
mu_B = const.physical_constants["Bohr magneton"][0]
shape = const.mu_0 / 2 * (moment * mu_B)**2 / volume_m3 / const.e
areal = K_full * const.e / (side * 1e-10)**2 * 1e3
critical = K_full / shape * side / 2
assert K_full > shape

print(f"Free Fe atom 3d xi, Hartree field: {xi_atom:.4f} eV")
for key, value in base.items():
    print(f"Model input {key}: {value:.3f} eV")
for label, v in (("z2", base["v_sigma"]), ("xz,yz", base["v_pi"])):
    values, vectors = np.linalg.eigh([[base["e_down"], v], [v, base["e_p"]]])
    print(f"Minority antibonding {label} level: {values[1]:.3f} eV, "
          f"d weight {vectors[0, 1]**2:.3f}")
n_down, n_up = occupations(base, "down"), occupations(base, "up")
for name, value in zip(names, n_down):
    print(f"Minority occupation {name}: {value:.3f} electrons")
print(f"d electrons majority, minority: {n_up.sum():.3f}, {n_down.sum():.3f}")
print(f"Lorentzian P, levels {level_a}, {level_b} eV: "
      f"numeric {pair_numeric:.5f}, closed {pair_closed:.5f} 1/eV")
for (a, b), factor in expected.items():
    term = base["xi"]**2 / 4 * factor * p_minority[a, b]
    print(f"Minority pair {names[a]},{names[b]}: coefficient {factor:+d}, "
          f"P {p_minority[a, b]:.4f} 1/eV, K part {term:+.6f} eV")
for label, value in zip(("minority", "majority", "spin-flip"), parts):
    print(f"Second-order {label} part of K: {value:+.6f} eV")
print(f"K second order: {K_second:.6f} eV per interface Fe")
print(f"K all orders: {K_full:.6f} eV per interface Fe")
print(f"K at xi=0.005 eV, full and second: "
      f"{K_weak_full:.4e}, {K_weak_second:.4e} eV")
print(f"Bath check at kT={kT} eV, half-band={half_band} eV: "
      f"diagonalized {K_diagonalized:.6f}, determinant {K_matsubara:.6f} eV")
print(f"K without Fe-O coupling: {abs(K_none):.1e} eV (magnitude)")
print(f"K sigma only: {K_sigma:.6f} eV; pi only: {K_pi:.6f} eV")
print(f"K ratio when xi is doubled: {K_double / K_full:.3f}")
for v in (0.5, 1.0, 1.5, 2.0):
    print(f"K at v_sigma={v:.1f} eV: {full_K(dict(base, v_sigma=v)):+.6f} eV")
for g in (0.3, 0.5, 0.8):
    print(f"K at gamma={g:.1f} eV: {full_K(dict(base, gamma=g)):+.6f} eV")
for e in (-0.8, -0.4, 0.1, 0.4):
    print(f"K at e_down={e:+.1f} eV: {full_K(dict(base, e_down=e)):+.6f} eV")
print(f"Cell side: {side:.2f} angstrom; film moment: {moment:.1f} mu_B per Fe")
print(f"Shape energy: {shape:.6f} eV per Fe")
print(f"Areal anisotropy: {K_full / side**2:.4e} eV/angstrom^2 "
      f"= {areal:.3f} mJ/m^2")
print(f"Critical thickness, one interface: {critical:.2f} angstrom")
print("no test failed")
```

Running it gives:

```
Free Fe atom 3d xi, Hartree field: 0.0541 eV
Model input xi: 0.050 eV
Model input gamma: 0.300 eV
Model input e_down: 0.100 eV
Model input exchange: 2.500 eV
Model input e_p: -4.000 eV
Model input v_sigma: 1.500 eV
Model input v_pi: 0.700 eV
Minority antibonding z2 level: 0.590 eV, d weight 0.904
Minority antibonding xz,yz level: 0.216 eV, d weight 0.973
Minority occupation xy: 0.398 electrons
Minority occupation yz: 0.313 electrons
Minority occupation z2: 0.213 electrons
Minority occupation xz: 0.313 electrons
Minority occupation x2-y2: 0.398 electrons
d electrons majority, minority: 4.790, 1.635
Lorentzian P, levels 0.6, 0.1 eV: numeric 0.50000, closed 0.50000 1/eV
Minority pair xz,yz: coefficient +1, P 0.6713 1/eV, K part +0.000420 eV
Minority pair xy,x2-y2: coefficient +4, P 0.9549 1/eV, K part +0.002387 eV
Minority pair yz,z2: coefficient -3, P 0.3606 1/eV, K part -0.000676 eV
Minority pair yz,x2-y2: coefficient -1, P 0.8140 1/eV, K part -0.000509 eV
Minority pair xz,xy: coefficient -1, P 0.8140 1/eV, K part -0.000509 eV
Second-order minority part of K: +0.001113 eV
Second-order majority part of K: -0.000009 eV
Second-order spin-flip part of K: +0.000210 eV
K second order: 0.001314 eV per interface Fe
K all orders: 0.001282 eV per interface Fe
K at xi=0.005 eV, full and second: 1.3119e-05, 1.3144e-05 eV
Bath check at kT=0.05 eV, half-band=4.0 eV: diagonalized 0.001236, determinant 0.001236 eV
K without Fe-O coupling: 3.2e-12 eV (magnitude)
K sigma only: 0.001040 eV; pi only: 0.000311 eV
K ratio when xi is doubled: 3.844
K at v_sigma=0.5 eV: +0.000479 eV
K at v_sigma=1.0 eV: +0.000896 eV
K at v_sigma=1.5 eV: +0.001282 eV
K at v_sigma=2.0 eV: +0.001559 eV
K at gamma=0.3 eV: +0.001282 eV
K at gamma=0.5 eV: +0.000615 eV
K at gamma=0.8 eV: +0.000267 eV
K at e_down=-0.8 eV: -0.000255 eV
K at e_down=-0.4 eV: -0.000544 eV
K at e_down=+0.1 eV: +0.001282 eV
K at e_down=+0.4 eV: +0.000463 eV
Cell side: 2.90 angstrom; film moment: 2.2 mu_B per Fe
Shape energy: 0.000134 eV per Fe
Areal anisotropy: 1.5238e-04 eV/angstrom^2 = 2.441 mJ/m^2
Critical thickness, one interface: 13.88 angstrom
no test failed
```
